# Donor diffusion enhanced by charged defects and the built-in field: test program

```python
# RESULT UNDER TEST
# A donor A+ moves by pairing with neutral (X0) or negative (X-) defects.
#   D/Di = (D0 + Dm*x)/(D0 + Dm) * h,   h = 2*x^2/(x^2 + 1)
# x = n/ni : electron density over intrinsic density
# D0, Dm   : X0 and X- contributions to diffusivity at x = 1
# Di       : D0 + Dm;  h : built-in-field factor
# c = C/ni : active donor concentration over intrinsic density
# phi      : electrostatic potential times q/kT, zero at x = 1
# For D0 = Dm and x = 10 the ratio is 1100/101.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough process values; lengths in cm, densities in cm^-3
T = 1273.0
ni = 1.0e19
x = 10.0
D0 = 1.0e-15
Dm = 1.0e-15
Di = D0 + Dm
decay = 50.0e-7
hop_length = 0.25e-7
eps_r = 12.0
mass_dos = 1.1
mass_bound = 0.3
q = const.e
vt = const.k * T / q


def field_factor(ratio):
    return 2 * ratio**2 / (ratio**2 + 1)


def enhancement(ratio):
    return (D0 + Dm * ratio) / Di * field_factor(ratio)


def neutral_phi(c):
    # Root of electron density - hole density - donor density = 0
    return brentq(lambda f: np.exp(f) - np.exp(-f) - c,
                  -1.0, 20.0, xtol=1e-14, rtol=1e-14)


def hop_flux(d, w1, w2, u1, u2, a):
    # Net hops between two sites; u is pair energy divided by kT
    half = (u2 - u1) / 2
    return d / a * (w1 * np.exp(-half) - w2 * np.exp(half))


def donor_flux(c1, c2, f1, f2, a, drift=True):
    u1, u2 = (f1, f2) if drift else (0.0, 0.0)
    charged = hop_flux(D0, c1, c2, u1, u2, a)
    neutral = hop_flux(Dm, c1 * np.exp(f1), c2 * np.exp(f2),
                       0.0, 0.0, a)
    return charged, neutral


def hop_diffusivity(ratio, drift=True):
    c = ratio - 1 / ratio
    delta = hop_length / (2 * decay)
    c1, c2 = c * (1 + delta), c * (1 - delta)
    parts = donor_flux(c1, c2, neutral_phi(c1), neutral_phi(c2),
                       hop_length, drift)
    gradient = (c2 - c1) / hop_length
    return -np.array(parts) / gradient


# Pair hopping against the derived law, from weak to strong doping
for ratio in (1.001, 1.5, 3.0, 10.0, 100.0):
    measured = hop_diffusivity(ratio).sum() / Di
    assert abs(measured / enhancement(ratio) - 1) < 1e-4

# Field factor by symbolic differentiation of neutrality
s = sp.symbols("s", positive=True)
c_symbol = s - 1 / s
h_symbol = 1 + c_symbol / s / sp.diff(c_symbol, s)
assert sp.simplify(h_symbol - 2 * s**2 / (s**2 + 1)) == 0
total_exact = sp.Rational(11, 2) * h_symbol.subs(s, 10)
assert total_exact == sp.Rational(1100, 101)
c = x - 1 / x
h_from_c = 1 + c / np.sqrt(c**2 + 4)
assert abs(h_from_c - field_factor(x)) < 1e-12

# Exchange of tagged donors at uniform total concentration
tag1, tag2 = 1.001, 0.999
tag_parts = donor_flux(tag1, tag2, np.log(x), np.log(x), hop_length)
tracer = sum(tag_parts) * hop_length / (tag1 - tag2) / Di
assert abs(tracer - (D0 + Dm * x) / Di) < 1e-9
parts = hop_diffusivity(x)
hop_total = parts.sum() / Di
negative_share = parts[1] / parts.sum()
assert abs(negative_share - Dm * x / (D0 + Dm * x)) < 1e-4
no_drift = hop_diffusivity(x, drift=False).sum() / Di
no_drift_law = (D0 + Dm * x * field_factor(x)) / Di
assert abs(no_drift / no_drift_law - 1) < 1e-4

# Field and flux at the stated local decay length
total = enhancement(x)
D_total = Di * total
field = vt * (field_factor(x) - 1) / decay
flux = D_total * c * ni / decay
delta = hop_length / (2 * decay)
phi_high = neutral_phi(c * (1 + delta))
phi_low = neutral_phi(c * (1 - delta))
field_numeric = vt * (phi_high - phi_low) / hop_length
assert abs(field_numeric / field - 1) < 1e-4

# Nonlinear Poisson equation on a Gaussian donor profile
eps = eps_r * const.epsilon_0 / 100  # F/cm
lambda2 = eps * vt / (q * ni)
peak = 20.0
z = np.sqrt(2 * np.log(peak / c))
width = z * decay


def poisson_shift(step):
    grid = np.arange(0.0, 6 * width, step)
    donors = peak * np.exp(-grid**2 / (2 * width**2))
    phi0 = np.arcsinh(donors / 2)
    phi = phi0.copy()
    k = lambda2 / step**2
    for _ in range(30):
        lap = np.empty_like(phi)
        lap[1:-1] = phi[2:] - 2 * phi[1:-1] + phi[:-2]
        lap[0] = 2 * (phi[1] - phi[0])
        lap[-1] = 2 * (phi[-2] - phi[-1])
        residual = k * lap - 2 * np.sinh(phi) + donors
        band = np.zeros((3, len(phi)))
        band[0, 1:] = k
        band[0, 1] = 2 * k
        band[1] = -2 * k - 2 * np.cosh(phi)
        band[2, :-1] = k
        band[2, -2] = 2 * k
        change = solve_banded((1, 1), band, -residual)
        phi += change
        if np.max(abs(change)) < 1e-11:
            break
    assert np.max(abs(change)) < 1e-9
    i = int(z * width / step)
    values = []
    for f in (phi0, phi):
        j = sum(donor_flux(donors[i], donors[i + 1],
                           f[i], f[i + 1], step))
        values.append(j * step / (donors[i] - donors[i + 1]))
    return 100 * (values[1] / values[0] - 1)


shift_coarse = poisson_shift(0.50e-7)
shift_fine = poisson_shift(0.25e-7)
assert abs(shift_fine) < 1.0
assert abs(shift_fine - shift_coarse) < 0.02

# Fermi-Dirac electrons and heavy-doping band-edge shifts
# The defect level is held fixed while the band edges move; the drop
# in enhancement with edge shifts rests mainly on this assumption
thermal = mass_dos * const.m_e * const.k * T
Nc = 2 * (thermal / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def fermi_half(eta):
    def integrand(t):
        return 2 * t**2 / (1 + np.exp(t**2 - eta))
    value = quad(integrand, 0, 9, epsabs=1e-13, epsrel=1e-12)[0]
    return 2 / np.sqrt(np.pi) * value


poly = -mp.polylog(1.5, -mp.exp(-0.8))
assert abs(fermi_half(-0.8) - float(mp.re(poly))) < 1e-9


def eta_of_density(density):
    return brentq(lambda e: fermi_half(e) - density / Nc,
                  -15, 10, xtol=1e-13)


eta_i = eta_of_density(ni)
edge_shift = 0.025  # eV per band edge at x = 10, rough


def real_enhancement(degenerate, shift_ev):
    def state(log_ratio):
        r = np.exp(log_ratio)
        shape = (r**(1 / 3) - 1) / (x**(1 / 3) - 1)
        edge = shift_ev / vt * shape
        f = eta_of_density(r * ni) - eta_i if degenerate else log_ratio
        f -= edge
        return f, r - np.exp(-f + edge)
    step = 1e-3
    f, donors = state(np.log(x))
    fp, cp = state(np.log(x) + step)
    fm, cm = state(np.log(x) - step)
    h = 1 + donors * (fp - fm) / (cp - cm)
    return (D0 + Dm * np.exp(f)) / Di * h


assert abs(real_enhancement(False, 0.0) / total - 1) < 1e-5
with_degeneracy = real_enhancement(True, 0.0)
with_edges = real_enhancement(False, edge_shift)
with_both = real_enhancement(True, edge_shift)

# Immobile clusters of four donors; inactive part varies as c^4
inactive_fraction = 0.10
inactive_ratio = inactive_fraction / (1 - inactive_fraction)
cluster_k = inactive_ratio / c**3


def active_from_total(all_donors):
    return brentq(lambda a: a + cluster_k * a**4 - all_donors,
                  0, all_donors, xtol=1e-13)


all_donors = c * (1 + inactive_ratio)
dc = 1e-4 * all_donors
active_slope = (active_from_total(all_donors + dc)
                - active_from_total(all_donors - dc)) / (2 * dc)
assert abs(active_slope - 1 / (1 + 4 * inactive_ratio)) < 1e-6
with_clusters = total * active_slope

# Small doubly negative contribution, and unequal activation energies
double_share = 0.01
single_share = (1 - double_share) / 2
with_double = (single_share * (1 + x) + double_share * x**2)
with_double *= field_factor(x)
energy_gap = 0.5
temperature_rise = 50.0
inverse_change = 1 / T - 1 / (T + temperature_rise)
relative_Dm = np.exp(energy_gap * q / const.k * inverse_change)
with_heating = (1 + relative_Dm * x) / (1 + relative_Dm)
with_heating *= field_factor(x)

# Shortest screening length that still binds a screened Coulomb state
def outer_slope(kappa):
    # Zero-energy radial wave, length unit = Bohr radius
    def rhs(r, y):
        return [y[1], -2 * np.exp(-kappa * r) / r * y[0]]
    r0 = 1e-6
    sol = solve_ivp(rhs, (r0, 40), [r0, 1 - 2 * r0],
                    rtol=1e-9, atol=1e-11)
    return sol.y[1, -1]


critical_kappa = brentq(outer_slope, 0.9, 1.6, xtol=1e-8)
assert outer_slope(critical_kappa - 0.1) < 0
assert outer_slope(critical_kappa + 0.1) > 0
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
donor_radius = eps_r / mass_bound * bohr_nm
binding_limit = donor_radius / critical_kappa
screening_nm = np.sqrt(lambda2 / (x + 1 / x)) * 1e7
assert screening_nm < binding_limit

print(f"temperature: {T:.0f} K")
print(f"thermal voltage kT/q: {vt:.4f} V")
print(f"intrinsic density ni: {ni:.2e} cm^-3")
print(f"electron density n: {x * ni:.2e} cm^-3")
print(f"hole density p: {ni / x:.2e} cm^-3")
print(f"active donor density C: {c * ni:.3e} cm^-3")
print(f"neutral-defect part D0: {D0:.2e} cm^2/s")
print(f"negative-defect part Dm at n=ni: {Dm:.2e} cm^2/s")
print(f"intrinsic diffusivity Di: {Di:.2e} cm^2/s")
print(f"defect factor: {(D0 + Dm * x) / Di:.4f}")
print(f"field factor h: {field_factor(x):.6f}")
print(f"total enhancement, formula: {total:.6f}")
print(f"total enhancement, exact fraction: {total_exact}")
print(f"total enhancement, pair hops: {hop_total:.6f}")
print(f"doped diffusivity D: {D_total:.4e} cm^2/s")
print(f"doped diffusivity D: {D_total * 1e14:.4f} nm^2/s")
print(f"negative-defect share of flux: {negative_share:.4f}")
print(f"tagged-donor exchange enhancement: {tracer:.4f}")
print(f"enhancement without charged-pair drift: {no_drift:.4f}")
print(f"local decay length: {decay * 1e7:.1f} nm")
print(f"built-in field: {field / 1e6:.5f} MV/cm")
print(f"donor flux: {flux:.3e} cm^-2 s^-1")
print(f"hop length in test: {hop_length * 1e7:.2f} nm")
print(f"relative permittivity, rough: {eps_r:.1f}")
print(f"Gaussian peak C/ni: {peak:.1f}")
print(f"Gaussian width parameter: {width * 1e7:.2f} nm")
print(f"Poisson shift, 0.50 nm grid: {shift_coarse:.4f} %")
print(f"Poisson shift, 0.25 nm grid: {shift_fine:.4f} %")
print(f"density-of-states mass, rough: {mass_dos:.2f} m_e")
print(f"conduction-band density Nc: {Nc:.3e} cm^-3")
print(f"enhancement with degeneracy: {with_degeneracy:.3f}")
print(f"band-edge shift, rough: {edge_shift * 1000:.0f} meV")
print(f"enhancement with edge shifts: {with_edges:.3f}")
print(f"enhancement with both effects: {with_both:.3f}")
print(f"inactive donor fraction: {inactive_fraction:.2f}")
print(f"enhancement on total donors: {with_clusters:.3f}")
print(f"doubly negative share at n=ni: {double_share:.3f}")
print(f"enhancement with that share: {with_double:.3f}")
print(f"activation-energy difference: {energy_gap:.2f} eV")
print(f"temperature rise: {temperature_rise:.0f} K")
print(f"Dm/D0 after rise: {relative_Dm:.4f}")
print(f"enhancement after rise, n/ni=10: {with_heating:.3f}")
print(f"bound-electron mass, rough: {mass_bound:.2f} m_e")
print(f"donor Bohr radius: {donor_radius:.3f} nm")
print(f"critical inverse screening x radius: {critical_kappa:.4f}")
print(f"minimum screening length to bind, hydrogenic donor: {binding_limit:.3f} nm")
print(f"screening length, Boltzmann statistics: {screening_nm:.3f} nm")
print("tests ok")
```

Output:

```
temperature: 1273 K
thermal voltage kT/q: 0.1097 V
intrinsic density ni: 1.00e+19 cm^-3
electron density n: 1.00e+20 cm^-3
hole density p: 1.00e+18 cm^-3
active donor density C: 9.900e+19 cm^-3
neutral-defect part D0: 1.00e-15 cm^2/s
negative-defect part Dm at n=ni: 1.00e-15 cm^2/s
intrinsic diffusivity Di: 2.00e-15 cm^2/s
defect factor: 5.5000
field factor h: 1.980198
total enhancement, formula: 10.891089
total enhancement, exact fraction: 1100/101
total enhancement, pair hops: 10.891092
doped diffusivity D: 2.1782e-14 cm^2/s
doped diffusivity D: 2.1782 nm^2/s
negative-defect share of flux: 0.9091
tagged-donor exchange enhancement: 5.5000
enhancement without charged-pair drift: 10.4010
local decay length: 50.0 nm
built-in field: 0.02151 MV/cm
donor flux: 4.313e+11 cm^-2 s^-1
hop length in test: 0.25 nm
relative permittivity, rough: 12.0
Gaussian peak C/ni: 20.0
Gaussian width parameter: 59.30 nm
Poisson shift, 0.50 nm grid: -0.0103 %
Poisson shift, 0.25 nm grid: -0.0103 %
density-of-states mass, rough: 1.10 m_e
conduction-band density Nc: 2.531e+20 cm^-3
enhancement with degeneracy: 13.052
band-edge shift, rough: 25 meV
enhancement with edge shifts: 8.224
enhancement with both effects: 9.877
inactive donor fraction: 0.10
enhancement on total donors: 7.540
doubly negative share at n=ni: 0.010
enhancement with that share: 12.762
activation-energy difference: 0.50 eV
temperature rise: 50 K
Dm/D0 after rise: 1.1880
enhancement after rise, n/ni=10: 11.657
bound-electron mass, rough: 0.30 m_e
donor Bohr radius: 2.117 nm
critical inverse screening x radius: 1.1906
minimum screening length to bind, hydrogenic donor: 1.778 nm
screening length, Boltzmann statistics: 0.849 nm
tests ok
```
